# Fourth-Power Resistivity of Graphene from Unscreened Acoustic Deformation Coupling

**Q.** A graphene channel in a gate stack scatters from many things. Which ones are you keeping, and what does "unscreened deformation coupling" mean?

**A.** I keep one mechanism. An in-plane longitudinal acoustic wave compresses the lattice and shifts the electron energy by \(D\,\nabla\cdot\mathbf u\), where \(\mathbf u\) is the displacement. "Unscreened" means that \(D\) is a constant: the carriers do not weaken the potential by rearranging themselves.

The electrons have energy \(\hbar v_Fk\), two spins and two valleys, and density \(n\), so \(k_F=\sqrt{\pi n}\). The phonons have \(\omega=v_sq\) and stay in equilibrium. I assume \(v_s\ll v_F\) and \(k_BT\ll E_F\). The sheet has area \(A\) and mass density \(\rho_m\). I keep \(\hbar\), \(e\) and \(k_B\) explicit because the numbers will be in engineering units.

**Q.** Then give me the matrix element, with its factors.

**A.** For longitudinal modes, with phonon operators \(b_{\mathbf q}\),
\[
\mathbf u=\sum_{\mathbf q}\sqrt{\frac{\hbar}{2\rho_mA\omega}}\;i\hat{\mathbf q}\,(b_{\mathbf q}+b^\dagger_{-\mathbf q})e^{i\mathbf q\cdot\mathbf r}.
\]
The \(i\) makes \(\mathbf u\) Hermitian, because \(\hat{\mathbf q}\) changes sign with \(\mathbf q\). The divergence multiplies each term by \(i\mathbf q\cdot\), so its amplitude gains a factor \(q\).

The electron states carry spinors \((1,e^{i\theta_{\mathbf k}})/\sqrt2\). For a scattering angle \(\theta\) their squared overlap is \(|1+e^{i\theta}|^2/4=\cos^2(\theta/2)\). Using \(\omega=v_sq\),
\[
|M|^2=\frac{D^2\hbar q^2}{2\rho_mA\omega}\cos^2\frac\theta2=\frac{D^2\hbar q}{2\rho_mv_sA}\cos^2\frac\theta2 .
\]
Absorption multiplies this by the Bose number \(N\), emission by \(N+1\).

Energy conservation changes the electron wavenumber by \((v_s/v_F)q\), which is small compared with \(q\). Both states therefore lie close to the Fermi circle, and \(q=2k_F\sin(\theta/2)\). The largest phonon energy that can be exchanged defines the Bloch-Gruneisen temperature:
\[
k_BT_{BG}=2\hbar v_sk_F,\qquad z=T_{BG}/T .
\]

**Q.** The usual next move is a relaxation time. But at low temperature the phonon energy is comparable with \(k_BT\). Is a relaxation time allowed?

**A.** Not one assigned to each energy separately. Start from the Boltzmann equation, with equilibrium occupation \(f_0\), a prime on \(f_0\) meaning \(d/d\varepsilon\), and \(f=f_0-\varphi f_0'\). Since \(-f_0'=f_0(1-f_0)/k_BT\), to first order
\[
\frac{f}{1-f}=\frac{f_0}{1-f_0}\left(1+\frac{\varphi}{k_BT}\right).
\]
Let \(W\) be the transition rate and \(P=f_0(\varepsilon)[1-f_0(\varepsilon')]W\) its equilibrium flow. Detailed balance makes \(P\) equal to the reverse flow, so the net outflow from \(\mathbf k\) is \(\sum P(\varphi-\varphi')/k_BT\), summed over final states. Electrons feel the force \(-e\mathbf E\), and the steady state obeys
\[
e\mathbf E\cdot\mathbf v\,f_0'=\frac1{k_BT}\sum_{\mathbf k'}P(\varphi-\varphi').
\]
Insert \(\varphi=-eEv_F\tau(\varepsilon)\cos\theta_{\mathbf k}\), with angles measured from the field. In \(\cos(\theta_{\mathbf k}+\theta)\) the part odd in \(\theta\) sums to zero, which leaves
\[
-f_0'=\frac1{k_BT}\sum_{\mathbf k'}P\,[\tau(\varepsilon)-\tau(\varepsilon')\cos\theta].
\]
This couples different energies.

**Q.** So you have an integral equation. How does a simple power law come out of it?

**A.** Split the bracket:
\[
\tau-\tau'\cos\theta=(\tau-\tau')+(1-\cos\theta)\tau'.
\]
The first part moves electrons between energies as they absorb and emit phonons. At small angles \(d\theta=dq/k_F\), and \(|M|^2\propto q\), so its rate scales as \(\int q\,dq\) up to thermal wavenumbers \(q\sim k_BT/\hbar v_s\). That is \(T^2\). The second part removes momentum. It carries the extra factor \(1-\cos\theta\simeq q^2/2k_F^2\), so it scales as \(T^4\).

The fast part gives zero when \(\tau\) is constant. For no other function does it vanish, because its quadratic form is proportional to \(\sum P(\tau-\tau')^2\), and \(P\) connects neighbouring energies. At low temperature the fast part therefore flattens \(\tau(\varepsilon)\). The remaining variation is driven by the \(T^4\) part and resisted by the \(T^2\) part, so it is of relative order \((T/T_{BG})^2\).

Now integrate the equation over \(\varepsilon\). The fast part cancels because \(P\) is symmetric, and \(\int(-f_0')d\varepsilon=1\). To leading order
\[
\frac1{\tau_0}=\frac1{k_BT}\int d\varepsilon\sum_{\mathbf k'}P(1-\cos\theta).
\]

**Q.** Would the energy-by-energy shortcut really be harmful? It would also give \(T^4\).

**A.** It gives the right power and the wrong coefficient. The shortcut replaces \(\tau(\varepsilon')\) by \(\tau(\varepsilon)\). At \(z=200\) its resistivity is 0.659 of the value from the coupled equation, solved on an energy mesh. In that coupled solution \(\tau\) varies by only 0.12 percent within \(5k_BT\) of the Fermi level, as the ordering of rates requires.

**Q.** Then do the energy integral. Absorption and emission have different Bose factors and different blocking.

**A.** They contribute equally. For an energy gain \(\Delta\), direct substitution of the Fermi functions confirms
\[
f_0(\varepsilon)[1-f_0(\varepsilon+\Delta)]=\frac{f_0(\varepsilon)-f_0(\varepsilon+\Delta)}{1-e^{-\Delta/k_BT}} .
\]
The numerator integrates to \(\Delta\). For absorption, \(\Delta=\hbar\omega\) gives \(\hbar\omega(N+1)\), to be multiplied by \(N\). For emission, \(\Delta=-\hbar\omega\) gives \(\hbar\omega N\), to be multiplied by \(N+1\). The sum is \(2\hbar\omega N(N+1)\).

Scattering conserves spin and valley, so the final states are counted for one of each:
\[
\sum_{\mathbf k'}\to\frac{A}{4\pi^2}\frac{k_F}{\hbar v_F}\int d\varepsilon'\int_{-\pi}^{\pi}d\theta .
\]
With the golden-rule factor \(2\pi/\hbar\),
\[
\frac1{\tau_0}=\frac{1}{k_BT}\,\frac{2\pi}{\hbar}\,\frac{k_F}{4\pi^2\hbar v_F}\int_{-\pi}^{\pi}d\theta\,\frac{D^2\hbar q}{2\rho_mv_s}\cos^2\frac\theta2\,(1-\cos\theta)\,2\hbar v_sq\,N(N+1).
\]
The product of the two factors containing \(q\) is \(D^2\hbar^2q^2/\rho_m\), so
\[
\frac1{\tau_0}=\frac{D^2k_F}{2\pi\rho_mv_Fk_BT}\int_{-\pi}^{\pi}d\theta\,q^2\cos^2\frac\theta2\,(1-\cos\theta)N(N+1).
\]
Set \(x=\sin(\theta/2)=q/2k_F\). Then \(q^2=4k_F^2x^2\), \(\cos^2(\theta/2)=1-x^2\), \(1-\cos\theta=2x^2\) and \(d\theta=2dx/\sqrt{1-x^2}\). The two signs of \(\theta\) give another factor 2. The numerical factors multiply to \(4\cdot2\cdot2\cdot2=32\):
\[
\frac1{\tau_0}=\frac{16D^2k_F^3}{\pi\rho_mv_Fk_BT}\int_0^1x^4\sqrt{1-x^2}\,N(N+1)\,dx .
\]
Finally \(\hbar\omega/k_BT=zx\) and \(1/k_BT=z/(2\hbar v_sk_F)\), so
\[
\frac1{\tau_0}=\frac{8D^2k_F^2}{\pi\hbar\rho_mv_sv_F}F(z),\qquad
F(z)=z\int_0^1\frac{x^4\sqrt{1-x^2}\,e^{zx}}{(e^{zx}-1)^2}dx .
\]

**Q.** That is a rate. I asked about resistivity.

**A.** The current density is \(-e\) times the sum of \(\mathbf v\,\delta f\), and \(\delta f=-\varphi f_0'\) contains another \(-e\). The angular average of \(\cos^2\theta_{\mathbf k}\) is one half. With \(\nu=2k_F/(\pi\hbar v_F)\), the density of states for all spins and valleys,
\[
\sigma=\tfrac12e^2v_F^2\nu\tau_0=\frac{e^2v_Fk_F\tau_0}{\pi\hbar}.
\]
Inverting and inserting the rate,
\[
\rho=\frac{\pi\hbar}{e^2v_Fk_F\tau_0}=\frac{8D^2k_F}{e^2\rho_mv_sv_F^2}F(z).
\]
For large \(z\), put \(y=zx\):
\[
F=\frac1{z^4}\int_0^z\frac{y^4\sqrt{1-y^2/z^2}\,e^y}{(e^y-1)^2}dy .
\]
The exponential confines \(y\) to a few units, so the root tends to one and the upper limit to infinity. Expanding \(e^y/(e^y-1)^2=\sum_{m\ge1}me^{-my}\) and using \(\int_0^\infty y^4me^{-my}dy=4!/m^4\),
\[
F\to\frac{4!\,\zeta(4)}{z^4}=\frac{4\pi^4}{15}\left(\frac T{T_{BG}}\right)^4 .
\]
Since \((T/T_{BG})^4=(k_BT)^4/(16\hbar^4v_s^4k_F^4)\),
\[
\boxed{\rho=\frac{2\pi^4}{15}\,\frac{D^2(k_BT)^4}{e^2\hbar^4\rho_mv_s^5v_F^2k_F^3}}
\]
Two powers of \(T\) count thermal scattering events, and two more come from the small angle of each event. At fixed \(T\) the law falls as \(n^{-3/2}\). On a larger Fermi circle the same phonon turns the electron through a smaller angle, which makes \(1/\tau_0\) fall as \(k_F^{-2}\), and the conductivity at given \(\tau_0\) supplies one more factor \(k_F\).

**Q.** You put both electron states on the Fermi circle while letting them exchange energy. That looks inconsistent.

**A.** It is an approximation in \(v_s/v_F\) and \(k_BT/E_F\). To test it, the golden-rule dissipation was integrated with full energy and momentum conservation and explicit spinors, keeping \(\tau\) constant. For the example below, where \(v_s/v_F=0.02\), the result at \(0.01\,T_{BG}\) is 0.9984 of the boxed law. Doubling the density at 2 K gives a density exponent of \(-1.4995\).

**Q.** How far below \(T_{BG}\) is "far below"?

**A.** There are two corrections of the same order. The first comes from \(\sqrt{1-y^2/z^2}\simeq1-y^2/2z^2\). It changes the integral by \(-6!\,\zeta(6)/2z^2\), which relative to \(4!\,\zeta(4)\) is
\[
-\frac{15\,\zeta(6)}{\zeta(4)\,z^2}=-\frac{10\pi^2}{7z^2}\simeq-\frac{14.1}{z^2}.
\]
The second comes from the energy dependence of \(\tau\), and its sign can be proved. Write the transport equation as \(L\tau=-f_0'\), and define \((a,b)=\int a\,Lb\,d\varepsilon\). This form is symmetric, and it is non-negative because
\[
(a,a)=\frac1{2k_BT}\int d\varepsilon\sum_{\mathbf k'}P\,(a^2+a'^2-2aa'\cos\theta)\ge0 .
\]
Here \((1,\tau)=1\), \((1,1)=1/\tau_0\), and \((\tau,\tau)=\int\tau(-f_0')d\varepsilon=\bar\tau\), the average that enters the conductivity. The Cauchy-Schwarz inequality \((1,\tau)^2\le(1,1)(\tau,\tau)\) then gives \(\bar\tau\ge\tau_0\). The formula with \(F(z)\) is therefore an upper bound on the resistivity within this model.

The coupled solution gives the total size:
\[
\rho\simeq\rho_{T^4}\left(1-\frac{30.3}{z^2}\right),
\]
with fitted coefficients 30.25 at \(z=100\) and 30.28 at \(z=200\). More than half of the correction comes from the energy dependence of \(\tau\). To keep the total below 5 percent of the law, \(z\) must exceed about 25.

**Q.** And in the opposite limit? A wrong prefactor could hide in the cold one.

**A.** For \(T\gg T_{BG}\), \(e^{zx}/(e^{zx}-1)^2\to1/(zx)^2\). With \(x=\sin\alpha\),
\[
F\to\frac1z\int_0^1x^2\sqrt{1-x^2}\,dx=\frac1z\int_0^{\pi/2}\sin^2\alpha\cos^2\alpha\,d\alpha=\frac{\pi}{16z},
\]
\[
\rho\to\frac{\pi D^2k_BT}{4e^2\hbar\rho_mv_s^2v_F^2}.
\]
This is linear in \(T\) and independent of density. It can be reached without phonon quanta: equipartition gives each Fourier component of the potential the mean square \(D^2k_BT/(\rho_mv_s^2A)\), and electrons scatter elastically from that frozen disorder. At \(z=0.01\) the two resistivities agree within \(10^{-5}\). For the example this is a check of the formula alone, since \(k_BT\) would then exceed \(E_F\).

**Q.** My main doubt remains. \(D\,\nabla\cdot\mathbf u\) is a scalar potential, and graphene's carriers screen scalar potentials.

**A.** If the coupling is purely of that kind, the doubt is justified. Since \(v_s\ll v_F\), the electrons respond almost statically. In a thick dielectric of constant \(\kappa\), Thomas-Fermi screening replaces \(D\) by
\[
\frac{D}{1+q_{TF}/q},\qquad q_{TF}=\frac{e^2\nu}{2\varepsilon_0\kappa}.
\]
On cooling, the thermal \(q\) eventually falls far below \(q_{TF}\). Then \(D^2\) acquires the factor \((q/q_{TF})^2=(2k_F/q_{TF})^2x^2\), two more powers of \(x\) enter the integral, and
\[
F\to6!\,\zeta(6)\left(\frac{2k_F}{q_{TF}}\right)^2\frac1{z^6}.
\]
With any metal gate far away, the limiting law becomes \(T^6\), and, with the dielectric touching the sheet, a scalar coupling can show \(T^4\) only in a window where the thermal wavenumber is far above \(q_{TF}\) and far below \(2k_F\). Because \(q_{TF}\) and \(k_F\) both grow as \(\sqrt n\), raising the density does not widen the window at fixed \(\kappa\). Raising \(\kappa\) does, provided the dielectric touches the sheet. Across a gap the benefit saturates: with 0.3 nm of vacuum on each side, even \(\kappa=1000\) would leave the resistivity of the example below at about 0.08 of its unscreened value at 10 K. In that case the screened coupling is nearly constant over the thermal wavenumbers and the local exponent at 10 K is about 4.0, so a \(T^4\) law alone does not show that the coupling is unscreened.

A metal gate at distance \(d\) changes the coldest limit. It cuts off the long-range interaction between carriers, so for \(q\ll1/2d\) the screened coupling becomes the constant \(D/(1+2q_{TF}d)\), and \(T^4\) returns with a much smaller coefficient. For a gate 10 nm away in the example below, this happens only well below 1 K.

**Q.** Put numbers on a high-k stack.

**A.** Take graphene between HfO₂ layers with \(n=3\times10^{13}\ \mathrm{cm^{-2}}\) and \(T=10\) K. Rough typical values are \(D=20\) eV, \(v_s=20\) km/s, \(v_F=1000\) km/s and \(\kappa=20\). Two carbon atoms per cell, with lattice constant 0.246 nm, give \(\rho_m=7.61\times10^{-7}\ \mathrm{kg/m^2}\). Then \(k_F=0.971\ \mathrm{nm^{-1}}\), \(T_{BG}=297\) K and \(z=29.66\). The prefactor \(8D^2k_F/(e^2\rho_mv_sv_F^2)\) is 204 Ω, so
\[
\rho_{T^4}=204.08\ \Omega\times\frac{25.976}{29.66^4}=6.85\ \mathrm{m\Omega}\ \text{per square}.
\]
The formula with \(F(z)\) gives 6.74 mΩ and the coupled solution 6.62 mΩ, which is 0.966 of the law. The estimate \(1-30.3/z^2\) gives the same ratio. At fixed density the local temperature exponent is 3.93. At 5 K the ratio to the law is 0.991, at 20 K it is 0.871, and at 30 K it is 0.735.

**Q.** Is that stack inside your \(T^4\) window?

**A.** No. Here \(q_{TF}=0.42\ \mathrm{nm^{-1}}\). The integrand \(y^4e^y/(e^y-1)^2\) peaks where \(y=4\tanh(y/2)\), at \(y\simeq3.8\). With \(k_BT/\hbar v_s=0.0655\ \mathrm{nm^{-1}}\), the dominant phonons have \(q\simeq0.25\ \mathrm{nm^{-1}}\), which is below \(q_{TF}\). Even the upper edge of the window, \(2k_F=1.94\ \mathrm{nm^{-1}}\), is less than five times \(q_{TF}\), so there is no room for a clean \(T^4\) range. Keeping \(D=20\) eV and adding static screening to \(F(z)\) reduces the resistivity to 0.17 of its unscreened value and raises the local exponent to 5.03 (4.97 in the coupled solution, against 3.93 without screening). These numbers assume that the oxide touches the sheet. A gap of 0.3 nm on each side weakens the dielectric's effect, so the carriers screen more strongly: the ratio falls to about 0.04 and the exponent is about 4.5.

At 10 K the boxed law with \(D=20\) eV thus describes this stack only if the effective coupling is in fact unscreened, which the model assumes and does not establish. A value of \(D\) obtained by fitting data with the unscreened formula is an effective constant, and screening it afterwards would count the same effect twice.

**Q.** Could anyone see 7 mΩ in a real device?

**A.** Not without separating it from a far larger background. The phonon-limited mobility at 10 K would be about \(3\times10^7\ \mathrm{cm^2/Vs}\), whereas a rough impurity-limited mobility of 5000 cm²/Vs gives 42 Ω per square. The acoustic part is then less than 0.02 percent of the total. At 30 K the clean-sheet value is 0.41 Ω, about 1 percent of the impurity value. Dominant impurity scattering holds \(\tau(\varepsilon)\) nearly constant, so the amount the phonons add is slightly larger, about 0.45 Ω, close to the formula with \(F(z)\).

Other neglected effects differ in weight. Remote oxide phonons, estimated without screening for a rough 20 meV mode and a 0.3 nm gap, add about \(2\times10^{-4}\) mΩ at 10 K. At 300 K the same estimate gives about 110 Ω, against 39 Ω from acoustic phonons. The estimate treats the gap only as a factor \(e^{-2q\cdot\mathrm{gap}}\); the electrostatics of a gap on each side raises both remote values by about 60 percent, to about 180 Ω at 300 K. Static screening by the carriers, with the gap included, would lower the remote value to the order of 10 Ω, and would lower a purely scalar acoustic coupling to about 3 Ω. The remote term is the larger one when both are screened or both unscreened; the acoustic term is the larger one if its coupling alone escapes that screening. The \(T^4\) law has no meaning there: extrapolated to 300 K, it exceeds the formula with \(F(z)\) by a factor of about 140. Trigonal warping spreads the energy around the Fermi circle by 7 percent, from maximum to minimum. Phonon drag is left out and has not been sized. Transverse phonons are also left out, and this limits the use of the numbers for a real sheet: strain in graphene also acts as a gauge field, which is not screened and couples to both acoustic branches. At equal coupling strength the \(v_s^{-5}\) scaling would make a transverse branch with a rough velocity of 14 km/s about six times as resistive as the longitudinal one in the cold limit.

The density itself is demanding. Supplied by one gate, it needs 2.7 MV/cm in the oxide, against a rough breakdown field of 4 MV/cm. For a 10 nm oxide with a 2 eV barrier and a tunnelling mass of 0.2 electron masses, the tunnelling factor is about \(10^{-14}\). That is a barrier transmission, not a leakage current, and it excludes paths through defects. The numerical output lists the remaining values.

## Computed results

```
density n = 3.00e+13 cm^-2
deformation potential D = 20.0 eV
sound velocity = 20.0 km/s
Dirac velocity = 1000 km/s
lattice constant = 0.246 nm
sheet mass density = 7.611e-07 kg/m^2
Fermi wavenumber = 0.9708 nm^-1
Fermi energy = 0.6390 eV
T_BG = 296.6 K; T = 10.0 K; z = 29.66
resistivity prefactor = 204.08 ohm
4! zeta(4) = 25.9758
T^4 law at 10 K = 6.8488 mohm per square
Bloch integral at 10 K = 6.7372 mohm per square
full-kinematics value, 10 K = 6.7360 mohm per square
Boltzmann solution, 10 K = 6.6169 mohm per square
mesh and window shift (relative) = 2.2e-10
phonon-limited mobility, 10 K = 3.144e+07 cm2/Vs
T =  5.0 K: law    0.4280, Boltzmann    0.4244 mohm, ratio 0.9914
T = 10.0 K: law    6.8488, Boltzmann    6.6169 mohm, ratio 0.9661
T = 15.0 K: law   34.6719, Boltzmann   32.0858 mohm, ratio 0.9254
T = 20.0 K: law  109.5803, Boltzmann   95.4722 mohm, ratio 0.8713
T = 30.0 K: law  554.7504, Boltzmann  407.8029 mohm, ratio 0.7351
full kinematics / law at 0.01 T_BG = 0.99839
density exponent at 2 K = -1.4995
angular correction coefficient = 14.104
total correction coefficient, z=100: 30.247
total correction coefficient, z=200: 30.281
relative spread of tau within 5 kT, z=200: 1.18e-03
separate-energy tau / coupled solution, z=200: 0.6589
hot limit / classical strain result = 0.999996
local T exponent at 10 K, unscreened = 3.931
local T exponent at 10 K, screened = 5.031
HfO2 static dielectric constant = 20
screening wavenumber = 0.4248 nm^-1
thermal phonon wavenumber kT/(hbar v_s) = 0.0655 nm^-1
screened / unscreened resistivity at 10 K = 0.1735
impurity mobility (rough) = 5000 cm2/Vs
impurity resistivity = 41.61 ohm per square
thermal wavenumber x impurity path = 20.9
remote phonon: 20 meV, gap 0.3 nm, kappa_inf 5
remote-phonon estimate, 10 K = 1.78e-04 mohm per square
remote-phonon estimate, 300 K = 113.55 ohm per square
kT/E_F at 10 K = 1.35e-03
v_s/v_F = 0.020
trigonal warping, full energy spread = 6.90 percent
gate field = 2.71 MV/cm; rough breakdown 4.0 MV/cm
oxide 10 nm, barrier 2.0 eV, mass 0.2 m_e
tunnelling exponent = 31.8; factor = 1.5e-14
acoustic resistivity at 300 K = 38.93 ohm per square
T^4 law / Bloch integral at 300 K = 142.5
```
